# How fast does an electron beam displace atoms in iron?: a numerical check

```python
"""Electron displacement damage: K = sigma*j/e (displacements per atom per s).
sigma: displacement cross section; j: current density; e: elementary charge.
For 50 barns and 10 A/cm2 the claim is K about 0.003 dpa/s.
Also tested: the cross section of iron at 1 MeV with a sharp threshold Ed,
and estimates of recombination and beam heating, which K leaves out.
Energies are in eV unless a name says otherwise; cross sections in barns.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.spatial import cKDTree
from scipy.special import loggamma, eval_legendre, lpmv

rng = np.random.default_rng(12345)
BARN_M2 = 1e-28
MC2 = const.m_e * const.c**2 / const.e
R_E = const.physical_constants["classical electron radius"][0]
ALPHA = const.fine_structure
Z_FE = 26
M_FE_C2 = 55.85 * const.atomic_mass * const.c**2 / const.e
E_BEAM = 1.0e6

# Main estimate
sigma_barn = 50.0
j_A_cm2 = 10.0
flux_cm2 = j_A_cm2 / const.e
rate = sigma_barn * 1e-24 * flux_cm2
assert round(rate, 3) == 0.003

# Random electrons on random discs: hits per atom and fraction hit
n_atoms, n_electrons, disc_area = 20000, 1000, 1e-3
electrons = cKDTree(rng.random((n_electrons, 2)), boxsize=1.0)
hits = electrons.query_ball_point(rng.random((n_atoms, 2)),
                                  np.sqrt(disc_area / np.pi),
                                  return_length=True)
sim_dose = hits.mean()
expected_dose = n_electrons * disc_area
sim_fraction = np.mean(hits > 0)
fraction_one_dpa = 1 - np.exp(-1.0)
# Sampling errors are near one per cent
assert abs(sim_dose / expected_dose - 1) < 0.04
assert abs(sim_fraction - (1 - np.exp(-expected_dose))) < 0.04


def speed(energy):
    gamma = 1 + energy / MC2
    return gamma, np.sqrt(1 - 1 / gamma**2)


def max_transfer(energy):
    return 2 * energy * (energy + 2 * MC2) / M_FE_C2


def momentum_mismatch(transfer):
    before = np.sqrt(E_BEAM * (E_BEAM + 2 * MC2))
    left = E_BEAM - transfer
    after = np.sqrt(left * (left + 2 * MC2))
    recoil = np.sqrt(transfer * (transfer + 2 * M_FE_C2))
    return recoil - before - after


t_max = max_transfer(E_BEAM)
t_exact = brentq(momentum_mismatch, t_max / 2, t_max * 2)
# Neglected recoil terms are of relative order (E + mc2)/(M c2)
assert abs(t_max / t_exact - 1) < 2e-4


def sigma_closed(charge, energy, u):
    """Integrated McKinley-Feshbach cross section; u = Tmax/Ed."""
    _, beta = speed(energy)
    front = np.pi * (charge * R_E)**2 * (1 - beta**2) / beta**4
    spin = u - 1 - beta**2 * np.log(u)
    second = 2 * (np.sqrt(u) - 1) - np.log(u)
    total = spin + np.pi * charge * ALPHA * beta * second
    return front * total / BARN_M2


def sigma_angular(charge, energy, u, yield_function):
    """Angular quadrature, weighted by displacements per recoil."""
    gamma, beta = speed(energy)

    def integrand(theta):
        s = np.sin(theta / 2)
        rutherford = (charge * R_E / (2 * gamma * beta**2))**2 / s**4
        factor = (1 - beta**2 * s**2
                  + np.pi * charge * ALPHA * beta * s * (1 - s))
        return (2 * np.pi * np.sin(theta) * rutherford * factor
                * yield_function(u * s**2) / BARN_M2)

    theta_min = 2 * np.arcsin(1 / np.sqrt(u))
    return quad(integrand, theta_min, np.pi, epsabs=1e-10, limit=200)[0]


def sigma_mott(charge, energy, u, l_max=150):
    """Dirac partial-wave sum for a point nucleus."""
    gamma, beta = speed(energy)
    wave_number = gamma * beta * const.m_e * const.c / const.hbar
    eta = -charge * ALPHA / beta
    l = np.arange(l_max + 1)

    def phase(kappa):
        s = np.sqrt(kappa**2 - (charge * ALPHA)**2)
        gamma_ratio = np.exp(loggamma(s + 1j * eta)
                             - loggamma(s + 1 - 1j * eta))
        return ((-kappa - 1j * eta / gamma) * gamma_ratio
                * np.exp(1j * np.pi * (l - s + 1)))

    up = phase(-(l + 1.0))
    down = phase(np.maximum(l, 1).astype(float))
    direct = (l + 1) * up + l * down
    flip = up - down
    # Multiplying each series by (1-cos theta)^3 makes it converge
    for _ in range(3):
        n = np.arange(len(direct) - 1)
        previous = np.r_[0, direct[:-2]]
        direct = (direct[:-1] - n / (2*n - 1) * previous
                  - (n + 1) / (2*n + 3) * direct[1:])
        previous = np.r_[0, flip[:-2]]
        flip = (flip[:-1] - (n - 1) / (2*n - 1) * previous
                - (n + 2) / (2*n + 3) * flip[1:])
    nodes, weights = np.polynomial.legendre.leggauss(40)
    x_min = 1 / u
    x = x_min + (1 - x_min) * (nodes + 1) / 2
    cosine = 1 - 2 * x
    n = np.arange(len(direct))[:, None]
    f = (direct[:, None] * eval_legendre(n, cosine)).sum(axis=0)
    g = (flip[:, None] * lpmv(1, n, cosine)).sum(axis=0)
    scale = 2 * wave_number * (1 - cosine)**3
    differential = (abs(f)**2 + abs(g)**2) / scale**2
    integral = np.sum(weights * differential) * (1 - x_min) / 2
    return 4 * np.pi * integral / BARN_M2


def one(_):
    return 1.0


def nrt_yield(t_over_ed):
    return max(1.0, 0.8 * t_over_ed / 2)


ed_low, ed_average = 20.0, 40.0
sigma_low = sigma_closed(Z_FE, E_BEAM, t_max / ed_low)
sigma_average = sigma_closed(Z_FE, E_BEAM, t_max / ed_average)
for ed, value in ((ed_low, sigma_low), (ed_average, sigma_average)):
    numeric = sigma_angular(Z_FE, E_BEAM, t_max / ed, one)
    assert abs(numeric / value - 1) < 1e-7
u_low = t_max / ed_low
light_ratio = sigma_mott(1, E_BEAM, u_low) / sigma_closed(1, E_BEAM, u_low)
# The remaining difference is of second order in Z*alpha
assert abs(light_ratio - 1) < 3e-3
mott_low = sigma_mott(Z_FE, E_BEAM, u_low)
mott_longer = sigma_mott(Z_FE, E_BEAM, u_low, l_max=220)
assert abs(mott_low / mott_longer - 1) < 1e-5
# For iron, second-order Coulomb terms may reach several per cent
assert abs(mott_low / sigma_low - 1) < 0.15
mott_average = sigma_mott(Z_FE, E_BEAM, t_max / ed_average)
cascade_low = sigma_angular(Z_FE, E_BEAM, u_low, nrt_yield)
ed_match = brentq(lambda ed: sigma_closed(Z_FE, E_BEAM, t_max / ed)
                  - sigma_barn, 5, 70)

# Recombination of immobile, randomly placed defects
z_sites, test_dose = 100, 1e-3
half = z_sites // 2
n_sites = 10_000_000
n_pairs = int(n_sites * test_dose)
vacancies = np.zeros(n_sites, dtype=np.int8)
interstitials = np.zeros(n_sites, dtype=np.int8)
positions = rng.integers(half, n_sites - half, size=(n_pairs, 2))
for v, i in positions:
    for site, own, partner in ((v, vacancies, interstitials),
                               (i, interstitials, vacancies)):
        near = np.flatnonzero(partner[site - half:site + half])
        if near.size:
            partner[site - half + near[0]] = 0
        else:
            own[site] = 1
sim_retained = np.count_nonzero(vacancies) / n_pairs
exponent = 2 * z_sites * test_dose
retained = (1 - np.exp(-exponent)) / exponent
# Sampling error near 0.003 plus overlap of recombination volumes
assert abs(sim_retained - retained) < 0.015

# Beam heating of a foil cooled at its rim
beam_radius, rim_radius, conductivity = 1e-6, 1e-3, 80.0
loss_MeV_cm, foil_nm = 10.0, 300.0
heat_density = j_A_cm2 * 1e4 * loss_MeV_cm * 1e8
heating = (heat_density * beam_radius**2 / (4 * conductivity)
           * (1 + 2 * np.log(rim_radius / beam_radius)))
edges = np.r_[np.linspace(0, beam_radius, 101),
              np.geomspace(beam_radius, rim_radius, 401)[1:]]
centers = (edges[1:] + edges[:-1]) / 2
distance = np.diff(np.r_[centers, rim_radius])
link = 2 * np.pi * conductivity * edges[1:] / distance
matrix = (np.diag(link + np.r_[0, link[:-1]])
          - np.diag(link[:-1], 1) - np.diag(link[:-1], -1))
source = heat_density * np.pi * np.diff(edges**2) * (centers < beam_radius)
numeric_heating = np.linalg.solve(matrix, source)[0]
assert abs(numeric_heating / heating - 1) < 0.01
foil_loss_eV = loss_MeV_cm * 1e6 * foil_nm * 1e-7

print(f"Input cross section: {sigma_barn:.0f} barn")
print(f"Input current density: {j_A_cm2:.0f} A/cm2")
print(f"Elementary charge: {const.e:.4e} C")
print(f"Electron flux: {flux_cm2:.3e} 1/(cm2 s)")
print(f"Damage rate: {rate:.3e} dpa/s")
print(f"Time to 1 dpa: {1/rate:.0f} s")
print(f"Fraction displaced at least once at 1 dpa: {fraction_one_dpa:.3f}")
print(f"Disc simulation, expected hits per atom: {expected_dose:.3f}")
print(f"Disc simulation, counted hits per atom: {sim_dose:.3f}")
print(f"Disc simulation, fraction hit: {sim_fraction:.3f}")
print(f"Beam energy: {E_BEAM/1e6:.1f} MeV")
print(f"Electron speed / light speed: {speed(E_BEAM)[1]:.4f}")
print(f"Electron rest energy: {MC2/1e6:.4f} MeV")
print(f"Iron nuclear charge number: {Z_FE}")
print(f"Iron rest energy: {M_FE_C2/1e6:.0f} MeV")
print(f"Maximum energy transfer to Fe: {t_max:.2f} eV")
print(f"Same from exact conservation: {t_exact:.2f} eV")
for ed, mf, mott in ((ed_low, sigma_low, mott_low),
                     (ed_average, sigma_average, mott_average)):
    print(f"Ed = {ed:.0f} eV, McKinley-Feshbach: {mf:.2f} barn")
    print(f"Ed = {ed:.0f} eV, Mott partial waves: {mott:.2f} barn")
    print(f"Ed = {ed:.0f} eV, McKinley-Feshbach rate: "
          f"{mf*1e-24*flux_cm2:.2e} dpa/s")
print(f"Mott / McKinley-Feshbach for Z = 1: {light_ratio:.5f}")
print(f"Threshold giving 50 barn: {ed_match:.2f} eV")
print(f"Ed = 20 eV with secondaries: {cascade_low:.2f} barn")
print(f"Increase from secondaries: {100*(cascade_low/sigma_low-1):.1f} %")
print(f"Recombination volume: {z_sites} sites")
print(f"Dose in recombination test: {test_dose:.4f} dpa")
print(f"Time to this dose: {test_dose/rate:.2f} s")
print(f"Retained fraction, formula: {retained:.3f}")
print(f"Retained fraction, simulation: {sim_retained:.3f}")
print(f"Beam radius: {beam_radius*1e6:.1f} micrometre")
print(f"Rim radius: {rim_radius*1e3:.1f} mm")
print(f"Thermal conductivity: {conductivity:.0f} W/(m K)")
print(f"Electron energy loss: {loss_MeV_cm:.0f} MeV/cm")
print(f"Heat density: {heat_density:.2e} W/m3")
print(f"Beam heating, formula: {heating:.2f} K")
print(f"Beam heating, finite volumes: {numeric_heating:.2f} K")
print(f"Foil thickness: {foil_nm:.0f} nm")
print(f"Energy loss through foil: {foil_loss_eV:.0f} eV")
print("verified")
```

Output:

```
Input cross section: 50 barn
Input current density: 10 A/cm2
Elementary charge: 1.6022e-19 C
Electron flux: 6.242e+19 1/(cm2 s)
Damage rate: 3.121e-03 dpa/s
Time to 1 dpa: 320 s
Fraction displaced at least once at 1 dpa: 0.632
Disc simulation, expected hits per atom: 1.000
Disc simulation, counted hits per atom: 0.996
Disc simulation, fraction hit: 0.637
Beam energy: 1.0 MeV
Electron speed / light speed: 0.9411
Electron rest energy: 0.5110 MeV
Iron nuclear charge number: 26
Iron rest energy: 52024 MeV
Maximum energy transfer to Fe: 77.73 eV
Same from exact conservation: 77.73 eV
Ed = 20 eV, McKinley-Feshbach: 49.49 barn
Ed = 20 eV, Mott partial waves: 53.24 barn
Ed = 20 eV, McKinley-Feshbach rate: 3.09e-03 dpa/s
Ed = 40 eV, McKinley-Feshbach: 10.43 barn
Ed = 40 eV, Mott partial waves: 11.42 barn
Ed = 40 eV, McKinley-Feshbach rate: 6.51e-04 dpa/s
Mott / McKinley-Feshbach for Z = 1: 1.00011
Threshold giving 50 barn: 19.88 eV
Ed = 20 eV with secondaries: 50.37 barn
Increase from secondaries: 1.8 %
Recombination volume: 100 sites
Dose in recombination test: 0.0010 dpa
Time to this dose: 0.32 s
Retained fraction, formula: 0.906
Retained fraction, simulation: 0.906
Beam radius: 1.0 micrometre
Rim radius: 1.0 mm
Thermal conductivity: 80 W/(m K)
Electron energy loss: 10 MeV/cm
Heat density: 1.00e+14 W/m3
Beam heating, formula: 4.63 K
Beam heating, finite volumes: 4.63 K
Foil thickness: 300 nm
Energy loss through foil: 300 eV
verified
```
